# Why low-coverage uptake fixes the sticking but not the site density: a numerical check

```python
"""
Result under test: for Langmuir uptake dn/dt = a (1 - n/N), a = J*s0,
the initial slope is a (no N), and N first enters the curvature -a^2/N.
With noise, the relative error of N therefore grows as 1/x^2 at small dose.
n: adsorbed molecules per area; N: saturation density; J: impingement flux;
s0: zero-coverage sticking; x = a*T/N: reduced dose of a record of length T.
Scaled fit parameters: u = a/a_true and q = N_true/N.
Working units: nm^-2 for densities and s for times.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, curve_fit

rng = np.random.default_rng(12345)

# Rough typical parameters: trimethylaluminium on hydroxylated alumina
temperature = 473.0        # K
pressure_torr = 1.0e-3     # Torr
s0 = 1.0e-3
N = 4.0                    # nm^-2
noise = 0.02               # nm^-2, per reading
readings = 100
x_low = 0.1
mass_u = 26.982 + 3 * (12.011 + 3 * 1.008)

# Impingement flux: formula in atomic units against velocity quadrature in SI
hartree = sc.physical_constants["Hartree energy"][0]
bohr = sc.physical_constants["Bohr radius"][0]
time_au = sc.physical_constants["atomic unit of time"][0]
p_si = pressure_torr * sc.torr
m_si = mass_u * sc.atomic_mass
kT = sc.k * temperature
p_au = p_si * bohr**3 / hartree
J_au = p_au / np.sqrt(2 * np.pi * (m_si / sc.m_e) * (kT / hartree))
J = J_au / (bohr**2 * time_au) * 1e-18
v_th = np.sqrt(kT / m_si)
mean_inward = quad(lambda v: v * np.exp(-0.5 * (v / v_th)**2)
                   / (np.sqrt(2 * np.pi) * v_th), 0, 12 * v_th)[0]
J_quad = p_si / kT * mean_inward * 1e-18
assert abs(J / J_quad - 1) < 1e-6
a = J * s0
fill_time = N / a


def uptake(x, u, q):
    """Langmuir uptake in nm^-2; x is the true reduced dose at each reading."""
    y = u * q * np.asarray(x, dtype=float)
    small = np.abs(y) < 1e-8
    safe = np.where(small, 1.0, y)
    ratio = np.where(small, 1 - y / 2, -np.expm1(-safe) / safe)
    return N * u * x * ratio


def dose_grid(x_end):
    return x_end * (np.arange(readings) + 0.5) / readings


# Random impacts on discrete sites: the law from its microscopic definition
def impact_mean(density, sticking_dose, repeats, area=5000, stick=0.05):
    sites = int(density * area)
    impacts = int(round(sticking_dose / stick * area))
    total = 0
    for _ in range(repeats):
        target = rng.integers(0, sites, impacts)
        reactive = rng.random(impacts) < stick
        total += np.unique(target[reactive]).size
    return total / (repeats * area)


impact_results = []
for density in (N, 2 * N):
    high = impact_mean(density, 2.0, 20)
    low = impact_mean(density, 0.04, 200)
    assert abs(high / (density * (1 - np.exp(-2.0 / density))) - 1) < 0.01
    assert abs(low / 0.04 - 1) < 0.03
    impact_results.append((low, high))


# Information matrix from numerical sensitivities to u and q
def covariance(x_end):
    x = dose_grid(x_end)
    h = 1e-3
    du = (uptake(x, 1 + h, 1) - uptake(x, 1 - h, 1)) / (2 * h)
    dq = (uptake(x, 1, 1 + h) - uptake(x, 1, 1 - h)) / (2 * h)
    sens = np.column_stack([du, dq])
    return noise**2 * np.linalg.inv(sens.T @ sens)


def errors(x_end):
    return np.sqrt(np.diag(covariance(x_end)))


def small_dose_errors(x_end):
    return (np.sqrt(48 / readings) * noise / N / x_end,
            np.sqrt(320 / readings) * noise / N / x_end**2)


tiny = 1e-3
assert np.allclose(errors(tiny), small_dose_errors(tiny), rtol=0.01)
cov_tiny = covariance(tiny)
corr_tiny = cov_tiny[0, 1] / np.sqrt(cov_tiny[0, 0] * cov_tiny[1, 1])
assert abs(corr_tiny - np.sqrt(15) / 4) < 1e-3

cov = covariance(x_low)
err_a, err_N = errors(x_low)
var_site = cov[0, 0] + 2 * cov[0, 1] + cov[1, 1]
corr_site = -(cov[0, 1] + cov[1, 1]) / np.sqrt(var_site * cov[1, 1])
assert corr_site < -0.99
x_needed = brentq(lambda z: errors(z)[1] - 0.1, 0.05, 2.0)
readings_needed = readings * (err_N / 0.1)**2

# Repeated noisy experiments
x_grid = dose_grid(x_low)
clean = uptake(x_grid, 1, 1)
fits = np.array([curve_fit(uptake, x_grid,
                           clean + noise * rng.standard_normal(readings),
                           p0=(1.0, 1.0))[0] for _ in range(1500)])
mc_a, mc_q = fits.std(axis=0)
no_site_density = np.mean(fits[:, 1] <= 0)
assert abs(mc_a / err_a - 1) < 0.08
assert abs(mc_q / err_N - 1) < 0.08


# A doubled site density is hidden by a refitted slope
def hidden_misfit(x_end):
    x = dose_grid(x_end)
    data = uptake(x, 1, 1)
    u_fit = curve_fit(lambda z, u: uptake(z, u, 0.5), x, data, p0=[1.0])[0][0]
    return np.sqrt(np.mean((data - uptake(x, u_fit, 0.5))**2))


def misfit_formula(x_end):
    return N * x_end**2 * 0.5 / (2 * np.sqrt(80))


assert abs(hidden_misfit(0.01) / misfit_formula(0.01) - 1) < 0.02
misfit = hidden_misfit(x_low)
line_ratio = np.sum(x_grid * clean) / np.sum(x_grid**2) / N
assert abs(line_ratio - (1 - 3 * x_low / 8)) < 2e-3


# Apparent site density -slope^2/curvature from integrated rate equations
def apparent_density(rates, start, signal):
    end = 0.2 * fill_time
    z = 0.5 * (1 - np.cos(np.pi * np.arange(41) / 40))
    sol = solve_ivp(rates, (0, end), start, method="DOP853", t_eval=z * end,
                    rtol=1e-11, atol=1e-13, max_step=end / 20)
    coef = np.polynomial.polynomial.polyfit(z, signal(sol.y), 6)
    return -coef[1]**2 / (2 * coef[2])


K = 0.5                         # Kisliuk constant
k_des = 0.05                    # s^-1
N1, N2 = 1.0, 3.0               # nm^-2, each taking half the initial rate
beta = 0.2                      # relative rise of mean mass, empty to full

app_plain = apparent_density(lambda t, n: a * (1 - n / N), [0.0],
                             lambda y: y[0])
app_kis = apparent_density(
    lambda t, n: a * (1 - n / N) / (1 - n / N + K * n / N), [0.0],
    lambda y: y[0])
app_des = apparent_density(lambda t, n: a * (1 - n / N) - k_des * n, [0.0],
                           lambda y: y[0])
app_two = apparent_density(
    lambda t, n: [a / 2 * (1 - n[0] / N1), a / 2 * (1 - n[1] / N2)],
    [0.0, 0.0], lambda y: y[0] + y[1])
app_mass = apparent_density(lambda t, n: a * (1 - n / N), [0.0],
                            lambda y: y[0] * (1 + beta * y[0] / N))
for found, predicted in (
        (app_plain, N), (app_kis, N / K), (app_des, 1 / (1 / N + k_des / a)),
        (app_two, 1 / (0.25 / N1 + 0.25 / N2)), (app_mass, N / (1 - 2 * beta))):
    assert abs(found / predicted - 1) < 1e-3

# Slow pressure rise: fit against time, then against accumulated exposure
rise = 0.05                     # s
t_grid = x_grid * fill_time
ramp = solve_ivp(lambda t, n: a * (1 - np.exp(-t / rise)) * (1 - n / N),
                 (0, x_low * fill_time), [0.0], method="DOP853",
                 t_eval=t_grid, rtol=1e-11, atol=1e-13,
                 max_step=x_low * fill_time / 50).y[0]
q_time = curve_fit(uptake, x_grid, ramp, p0=(0.7, -5.0), maxfev=5000)[0][1]
exposure = (t_grid - rise * (1 - np.exp(-t_grid / rise))) / fill_time
q_exposure = curve_fit(uptake, exposure, ramp, p0=(0.9, 0.8))[0][1]
assert q_time < 0
assert abs(q_exposure - 1) < 1e-3

# Dimers on a square lattice: a first failed attempt at a bond fails forever
side = 300
sites = side * side
row, col = np.divmod(np.arange(sites), side)
first = np.concatenate([np.arange(sites), np.arange(sites)])
second = np.concatenate([row * side + (col + 1) % side,
                         ((row + 1) % side) * side + col])


def deposit(order):
    filled = bytearray(sites)
    count = 0
    for i, j in zip(first[order].tolist(), second[order].tolist()):
        if not (filled[i] or filled[j]):
            filled[i] = filled[j] = 1
            count += 1
    return count


jammed = deposit(rng.permutation(2 * sites)) / sites
attempt = 0.01                  # mean attempts per bond
failures = 0
runs = 100
for _ in range(runs):
    times = rng.exponential(size=2 * sites)
    early = np.flatnonzero(times < attempt)
    early = early[np.argsort(times[early])]
    failures += early.size - deposit(early)
# Repeated attempts at one bond are averaged exactly to reduce the scatter
deficit = 2 * (attempt + np.expm1(-attempt)) + failures / (runs * sites)
curvature_density = (2 * attempt)**2 / (2 * deficit)
assert abs(curvature_density / (2 / 7) - 1) < 0.08
assert jammed / curvature_density > 1.4

# Other neglected effects, using rough dimer energy and entropy
dimer_energy = 0.9              # eV
dimer_entropy = 1.9e-3          # eV/K, standard pressure 1 bar
kT_eV = kT / sc.e
K_bar = np.exp(-(dimer_energy - temperature * dimer_entropy) / kT_eV)
dimer_ratio = p_si / sc.bar / K_bar
cold_flux = np.sqrt(temperature / 300.0)
mass_noise = noise * 1e14 * (mass_u - 2 * 16.043) * sc.atomic_mass * 1e12

print(f"Temperature: {temperature:.0f} K; pressure: {pressure_torr:.3f} Torr")
print(f"Molecular mass: {mass_u:.2f} u; sticking s0: {s0:.4f}")
print(f"Site density N: {N:.1f} nm^-2; noise: {noise:.3f} nm^-2")
print(f"Noise as mass, two CH4 lost: {mass_noise:.3f} ng/cm2")
print(f"Number of readings: {readings}")
print(f"Flux J, atomic units: {J_au:.4e}")
print(f"Flux J: {J:.1f} nm^-2 s^-1; by quadrature: {J_quad:.1f}")
print(f"Initial slope a: {a:.4f} nm^-2 s^-1")
print(f"Filling time N/a: {fill_time:.3f} s")
print(f"Cross-section s0/N: {s0 / N:.2e} nm^2")
for density, result in zip((N, 2 * N), impact_results):
    print(f"Impacts, N={density:.0f}: dose 0.04 -> {result[0]:.4f} nm^-2")
    print(f"Impacts, N={density:.0f}: dose 2.00 -> {result[1]:.4f} nm^-2")
print(f"Low-dose record: x = {x_low:.2f}, T = {x_low * fill_time:.3f} s")
print(f"Final uptake, N=4: {float(uptake(x_low, 1, 1)):.4f} nm^-2")
print(f"Final uptake, N=8: {float(uptake(x_low, 1, 0.5)):.4f} nm^-2")
print(f"Rms misfit of N=8 after slope refit: {misfit:.5f} nm^-2")
print(f"Small-x formula for that misfit: {misfit_formula(x_low):.5f} nm^-2")
print(f"Straight-line slope / true slope: {line_ratio:.4f}")
for x_end in (0.1, 0.3, 1.0, 3.0):
    ea, en = errors(x_end)
    print(f"x={x_end:.1f}: error a {100*ea:.2f} %, error N {100*en:.2f} %")
lead_a, lead_N = small_dose_errors(x_low)
print(f"Small-x formulas at x=0.1: a {100*lead_a:.2f} %, N {100*lead_N:.2f} %")
print(f"Correlation of a and 1/N as x->0: {corr_tiny:.4f}")
print(f"Correlation of ln sigma and ln N, x=0.1: {corr_site:.5f}")
print(f"Noisy fits: scatter a {100*mc_a:.2f} %, 1/N {100*mc_q:.1f} %")
print(f"Noisy fits with no positive finite N: {100*no_site_density:.1f} %")
print(f"Dose x for 10 % error in N: {x_needed:.3f}")
print(f"Readings for 10 % error in N at x=0.1: {readings_needed:.0f}")
print(f"Apparent N, Langmuir: {app_plain:.3f} nm^-2")
print(f"Apparent N, Kisliuk K={K:.1f}: {app_kis:.3f} nm^-2")
print(f"Apparent N, desorption {k_des:.2f} s^-1: {app_des:.3f} nm^-2")
print(f"Apparent N, sites {N1:.0f}+{N2:.0f} nm^-2: {app_two:.3f} nm^-2")
print(f"Apparent N, mass drift beta={beta:.1f}: {app_mass:.3f} nm^-2")
print(f"Pressure rise {rise:.2f} s, fit in time: 1/N = {q_time/N:.3f} nm^2")
print(f"Same data, fit in exposure: 1/N = {q_exposure/N:.4f} nm^2")
print(f"Lattice dimers, jammed density: {jammed:.4f} per site")
print(f"Lattice dimers, from curvature: {curvature_density:.4f} per site")
print(f"Lattice dimers, predicted 2/7: {2/7:.4f} per site")
print(f"Flux ratio, monomer-only gas at 300 K versus 473 K: {cold_flux:.3f}")
print(f"Rough dimer energy: {dimer_energy:.1f} eV")
print(f"Rough dimer entropy: {dimer_entropy:.4f} eV/K")
print(f"Hot-gas dimer/monomer ratio, rough: {dimer_ratio:.1e}")
print(f"Near-wall flux correction s0/2, collisionless gas in ample supply: {s0 / 2:.1e}")
print("finished without a failed check")
```

It prints:

```
Temperature: 473 K; pressure: 0.001 Torr
Molecular mass: 72.09 u; sticking s0: 0.0010
Site density N: 4.0 nm^-2; noise: 0.020 nm^-2
Noise as mass, two CH4 lost: 0.133 ng/cm2
Number of readings: 100
Flux J, atomic units: 1.2886e-16
Flux J: 1902.3 nm^-2 s^-1; by quadrature: 1902.3
Initial slope a: 1.9023 nm^-2 s^-1
Filling time N/a: 2.103 s
Cross-section s0/N: 2.50e-04 nm^2
Impacts, N=4: dose 0.04 -> 0.0401 nm^-2
Impacts, N=4: dose 2.00 -> 1.5759 nm^-2
Impacts, N=8: dose 0.04 -> 0.0399 nm^-2
Impacts, N=8: dose 2.00 -> 1.7741 nm^-2
Low-dose record: x = 0.10, T = 0.210 s
Final uptake, N=4: 0.3807 nm^-2
Final uptake, N=8: 0.3902 nm^-2
Rms misfit of N=8 after slope refit: 0.00109 nm^-2
Small-x formula for that misfit: 0.00112 nm^-2
Straight-line slope / true slope: 0.9635
x=0.1: error a 3.58 %, error N 90.70 %
x=0.3: error a 1.27 %, error N 10.36 %
x=1.0: error a 0.48 %, error N 1.03 %
x=3.0: error a 0.29 %, error N 0.16 %
Small-x formulas at x=0.1: a 3.46 %, N 89.44 %
Correlation of a and 1/N as x->0: 0.9682
Correlation of ln sigma and ln N, x=0.1: -0.99995
Noisy fits: scatter a 3.47 %, 1/N 89.3 %
Noisy fits with no positive finite N: 13.4 %
Dose x for 10 % error in N: 0.305
Readings for 10 % error in N at x=0.1: 8227
Apparent N, Langmuir: 4.000 nm^-2
Apparent N, Kisliuk K=0.5: 8.000 nm^-2
Apparent N, desorption 0.05 s^-1: 3.619 nm^-2
Apparent N, sites 1+3 nm^-2: 3.000 nm^-2
Apparent N, mass drift beta=0.2: 6.667 nm^-2
Pressure rise 0.05 s, fit in time: 1/N = -6.535 nm^2
Same data, fit in exposure: 1/N = 0.2500 nm^2
Lattice dimers, jammed density: 0.4527 per site
Lattice dimers, from curvature: 0.3023 per site
Lattice dimers, predicted 2/7: 0.2857 per site
Flux ratio, monomer-only gas at 300 K versus 473 K: 1.256
Rough dimer energy: 0.9 eV
Rough dimer entropy: 0.0019 eV/K
Hot-gas dimer/monomer ratio, rough: 1.4e-06
Near-wall flux correction s0/2, collisionless gas in ample supply: 5.0e-04
finished without a failed check
```
